**Absorbance of a gapped-graphene sheet: free-pair formula and its corrections**

For a cold, undoped, suspended sheet, the program tests A = πα[1 + (E_g/ħω)²] for photon energy ħω above the gap E_g, where A is the absorbed fraction of incident power and α is the fine-structure constant. It asserts that the time-dependent Dirac equation under a weak pulse reproduces this formula within 0.5% at ħω = 1.15 E_g, gives almost no absorption below the gap, and gives πα without a gap. A honeycomb-lattice calculation gives 1.9998 times πα just above threshold, also when the velocity is doubled. Further assertions cover the matrix elements, the joint density of states, the reactive conductivity, the sheet optics and the screened electron-hole attraction. For a gap of 0.25 eV the output shows a first-order threshold absorbance of 4.585%, against 2.2925% without a gap. It also shows that a 5 meV linewidth lowers the peak to about 1.695 times πα, and that a Fermi level 0.4 eV above midgap blocks the threshold. The estimated exciton binding in the suspended sheet is about half the gap, so the formula is a free-pair reference and not a predicted spectrum.

## Numerical verification

```python
# Result under test: a cold, suspended, neutral gapped-graphene sheet absorbs
#   A = pi*alpha*(1 + (gap/photon)^2)   for photon energy > gap,
# for free pairs and to first order in alpha (fine-structure constant).
# Its threshold value 2*pi*alpha is twice the gapless value pi*alpha.
# H = hbar*v*(tau*kx*sx + ky*sy) + (gap/2)*sz, valleys tau = +1, -1.
# Energies in eV, lengths in nm; time factor exp(-i*omega*t).
# "relative" absorbance or conductivity: divided by the gapless value.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, struve, y0

alpha = const.fine_structure
universal = np.pi * alpha
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def relative_formula(photon, gap):
    return (1 + (gap / photon)**2) if photon > gap else 0.0


# --- Time-dependent Dirac equation in a weak pulse (hbar = v = e = 1) ---
def driven_response(gap, omega, duration=20.0, amplitude=1e-3):
    dk, n_angle, dt = 0.005, 8, 0.05
    k = (np.arange(180) + 0.5) * dk
    angle = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
    kk, aa = [g.ravel() for g in np.meshgrid(k, angle)]
    kx, ky, mass = kk * np.cos(aa), kk * np.sin(aa), gap / 2
    h0 = (kx[:, None, None] * SX + ky[:, None, None] * SY + mass * SZ)
    energy, vec = np.linalg.eigh(h0)
    up, down = vec[:, 0, 0].copy(), vec[:, 1, 0].copy()

    def potential(t):
        return amplitude * np.exp(-t**2 / (2 * duration**2)) \
            * np.cos(omega * t)

    steps = int(round(10 * duration / dt))
    edges = -5 * duration + dt * np.arange(steps + 1)
    for a in potential(edges[:-1] + dt / 2):
        hx = kx + a
        size = np.sqrt(hx**2 + ky**2 + mass**2)
        c, s = np.cos(size * dt), -1j * np.sin(size * dt) / size
        up, down = (c * up + s * (mass * up + (hx - 1j * ky) * down),
                    c * down + s * ((hx + 1j * ky) * up - mass * down))
    excited = abs(vec[:, 0, 1].conj() * up + vec[:, 1, 1].conj() * down)**2
    weight = kk * dk * (2 * np.pi / n_angle) / (2 * np.pi)**2
    absorbed = 4 * np.sum(weight * (energy[:, 1] - energy[:, 0]) * excited)
    field_squared = np.sum(np.diff(potential(edges))**2) / dt
    return 4 * absorbed / field_squared


drive_above = driven_response(1.0, 1.15)
drive_below = driven_response(1.0, 0.85)
drive_gapless = driven_response(0.0, 1.15)
assert abs(drive_above / relative_formula(1.15, 1.0) - 1) < 0.005
assert drive_below < 0.002
assert abs(drive_gapless - 1) < 0.005

# --- Matrix elements from numerical eigenvectors, gap = 1, v = 1 ---
for k in (0.0, 0.3, 1.1):
    linear, plus, minus = [], [], []
    for ang in (np.arange(16) + 0.5) * np.pi / 8:
        h = k * np.cos(ang) * SX + k * np.sin(ang) * SY + 0.5 * SZ
        _, vec = np.linalg.eigh(h)
        lower, upper = vec[:, 0], vec[:, 1].conj()
        linear.append(abs(upper @ SX @ lower)**2)
        plus.append(abs(upper @ (SX + 1j * SY) @ lower)**2 / 2)
        minus.append(abs(upper @ (SX - 1j * SY) @ lower)**2 / 2)
    nz = 0.5 / np.hypot(0.5, k)
    assert abs(np.mean(linear) - (1 + nz**2) / 2) < 1e-10
    assert abs(np.mean(plus) - (1 + nz)**2 / 2) < 1e-10
    assert abs(np.mean(minus) - (1 - nz)**2 / 2) < 1e-10

# --- Joint density of states by counting points of a square k grid ---
axis = (np.arange(2000) + 0.5) / 1000 - 1
k_squared = axis[:, None]**2 + axis[None, :]**2
joint_density = []
for g in (1.0, 0.0):
    pair = 2 * np.sqrt(g**2 / 4 + k_squared)
    count = np.count_nonzero((pair > 1.2) & (pair < 1.4))
    joint_density.append(count * 1e-6 / (2 * np.pi)**2 / 0.2)
    assert abs(joint_density[-1] / (1.3 / (8 * np.pi)) - 1) < 0.005

# --- Example parameters ---
gap = 0.25               # eV, rough range of epitaxial graphene on SiC
velocity = 1.0e6         # m/s, rough
temperature = 300.0      # K
lattice = 0.246          # nm, rough graphene lattice constant
fermi_doped = 0.40       # eV above midgap, rough as-grown doping
linewidth = 0.005        # eV, Lorentzian half width at half maximum
index_sub = 2.5          # rough infrared index of SiC
hv = const.hbar * velocity / const.e * 1e9           # eV nm
hop = 2 * hv / (np.sqrt(3) * lattice)                # eV
kT = const.k * temperature / const.e
wavelength = const.h * const.c / (gap * const.e) * 1e9


# --- Honeycomb lattice: golden rule on the resonant contour ---
def lattice_response(photon, gap_l, hop_l):
    bond = lattice / np.sqrt(3)
    bonds = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                             [-np.sqrt(3) / 2, -0.5]])

    def ham(k):
        f = -hop_l * np.sum(np.exp(1j * bonds @ k))
        return np.array([[gap_l / 2, f], [np.conj(f), -gap_l / 2]])

    def pair_energy(k):
        return 2 * np.sqrt(gap_l**2 / 4 + abs(ham(k)[0, 1])**2)

    total, n_angle, dk = 0.0, 24, 1e-4
    q_max = photon / (np.sqrt(3) * lattice * hop_l) * 1.3
    for tau in (1, -1):
        corner = np.array([tau * 4 * np.pi / (3 * lattice), 0.0])
        for ang in (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle:
            unit = np.array([np.cos(ang), np.sin(ang)])
            q = brentq(lambda x: pair_energy(corner + x * unit) - photon,
                       0.0, q_max, xtol=1e-13)
            k, dq = corner + q * unit, 1e-3 * q
            slope = (pair_energy(k + dq * unit)
                     - pair_energy(k - dq * unit)) / (2 * dq)
            step = np.array([dk, 0.0])
            current = (ham(k + step) - ham(k - step)) / (2 * dk)
            _, vec = np.linalg.eigh(ham(k))
            m2 = abs(vec[:, 1].conj() @ current @ vec[:, 0])**2
            total += 2 * m2 * q / slope * (2 * np.pi / n_angle)
    return 4 * np.pi / photon * total / (2 * np.pi)**2


lattice_edge = lattice_response(1.0001 * gap, gap, hop)
lattice_fast = lattice_response(1.0001 * gap, gap, 2 * hop)
lattice_double = lattice_response(2 * gap, gap, hop)
lattice_gapless = lattice_response(gap, 0.0, hop)
assert abs(lattice_edge - 2) < 0.002
assert abs(lattice_fast - 2) < 0.002
assert abs(lattice_double / relative_formula(2 * gap, gap) - 1) < 0.01
assert abs(lattice_gapless - 1) < 0.01


# --- Reactive conductivity: closed form against principal values ---
def reactive(x):
    log = np.log(abs((1 + x) / (1 - x)))
    return -((1 + 1 / x**2) * log - 2 / x) / np.pi


def reactive_integral(x):
    def spectrum(y):
        return 1 + 1 / y**2

    def plain(y):
        return spectrum(y) / (y**2 - x**2)

    if x < 1:
        value = quad(plain, 1, np.inf)[0]
    else:
        value = quad(lambda y: spectrum(y) / (y + x), 1, 3 * x,
                     weight='cauchy', wvar=x)[0]
        value += quad(plain, 3 * x, np.inf)[0]
    return -2 * x / np.pi * value


for x in (0.3, 0.8, 1.2, 2.5):
    assert abs(reactive(x) - reactive_integral(x)) < 1e-6
static_slope = -reactive_integral(0.01) / 0.01
assert abs(static_slope / (8 / (3 * np.pi)) - 1) < 1e-3


# --- Sheet optics: boundary-condition result against a thin slab ---
def sheet_absorbance(s, n_sub=1.0):
    return 4 * s.real / abs(1 + n_sub + s)**2


def slab_absorbance(s, n_sub):
    kd = 2 * np.pi * 0.01 / wavelength               # slab 0.01 nm thick
    n = np.sqrt(1 + 1j * s / kd)
    phase = n * kd
    b = np.cos(phase) - 1j * n_sub * np.sin(phase) / n
    c = n_sub * np.cos(phase) - 1j * n * np.sin(phase)
    return 1 - abs((b - c) / (b + c))**2 - n_sub * abs(2 / (b + c))**2


near = gap + 0.001                                   # 1 meV above the gap
s_near = universal * (relative_formula(near, gap)
                      + 1j * reactive(near / gap))
s_flat = complex(universal)
for s in (s_near, s_flat, 0.5 - 0.4j):
    for n_sub in (1.0, index_sub):
        assert abs(slab_absorbance(s, n_sub)
                   / sheet_absorbance(s, n_sub) - 1) < 1e-3
full_near, full_flat = sheet_absorbance(s_near), sheet_absorbance(s_flat)
sub_near = sheet_absorbance(s_near, index_sub)
sub_flat = sheet_absorbance(s_flat, index_sub)
log_window = np.log10(2) - 1 / (alpha * np.log(10))


# --- Occupation and linewidth ---
def occupation_difference(photon, fermi):
    return expit((photon / 2 + fermi) / kT) \
        - expit((-photon / 2 + fermi) / kT)


thermal = occupation_difference(gap, 0.0)
assert abs(thermal - np.tanh(gap / (4 * kT))) < 1e-12
blocked = occupation_difference(gap, fermi_doped)


def broadened(photon):
    start = np.arctan((gap - photon) / linewidth)
    return quad(lambda p: 1 + (gap / (photon + linewidth * np.tan(p)))**2,
                start, np.pi / 2)[0] / np.pi


scan = np.linspace(gap, gap + 0.1, 201)
smeared = np.array([broadened(p) for p in scan])
peak = int(np.argmax(smeared))

# --- Exciton binding: effective mass and screened attraction ---
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
kinetic = 2 * hv**2 / gap                 # hbar^2/(2*reduced mass)
reduced_mass = gap * const.e / (4 * velocity**2) / const.m_e
dr = 0.04
radius = (np.arange(5000) + 0.5) * dr


def binding(potential):
    diagonal = 2 * kinetic / dr**2 + potential
    faces = np.arange(1, len(radius)) * dr
    off = -kinetic * faces / (dr**2 * np.sqrt(radius[:-1] * radius[1:]))
    return -eigh_tridiagonal(diagonal, off, eigvals_only=True,
                             select='i', select_range=(0, 0))[0]


def attraction(r, kappa, length):
    x = r / length
    return -coulomb / kappa * np.pi / (2 * length) * (struve(0, x) - y0(x))


def screening_length(kappa):
    return 4 * coulomb / (3 * kappa * gap)


hydrogen = binding(-coulomb / radius)
assert abs(hydrogen / (coulomb**2 / kinetic) - 1) < 0.01
length_vac = screening_length(1.0)
# Same length from the numerically integrated static polarizability.
length_check = static_slope * np.pi * coulomb / (2 * gap)
assert abs(length_vac / length_check - 1) < 1e-3
for r in (1.0, 8.0, 40.0):
    direct = quad(lambda u: np.exp(-u) / np.hypot(r, u * length_vac),
                  0, np.inf)[0]
    assert abs(attraction(r, 1.0, length_vac) / (-coulomb * direct) - 1) \
        < 1e-5
kappa_sub = (1 + index_sub**2) / 2
bind_vac = binding(attraction(radius, 1.0, length_vac))
bind_sub = binding(attraction(radius, kappa_sub,
                              screening_length(kappa_sub)))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Gap", gap, "eV", 2)
print(f"Velocity: {velocity:.1e} m/s")
show("hbar*v", hv, "eV nm")
show("Temperature", temperature, "K", 0)
show("Threshold wavelength", wavelength, "nm", 0)
show("Gapless absorbance", 100 * universal, "%")
show("Threshold absorbance, first order", 200 * universal, "%")
for ratio in (1.2, 1.5, 2.0, 4.0):
    show(f"Absorbance at photon/gap = {ratio}",
         100 * universal * relative_formula(ratio, 1.0), "%")
show("Pulse test, relative, photon/gap 1.15", drive_above)
show("Formula, relative, photon/gap 1.15", relative_formula(1.15, 1.0))
show("Pulse test, relative, photon/gap 0.85", drive_below, "", 6)
show("Pulse test, relative, gapless", drive_gapless)
show("Joint density by counting, gap 1 (hbar=v=1)", joint_density[0], "", 5)
show("Joint density by counting, gap 0 (hbar=v=1)", joint_density[1], "", 5)
show("Lattice hopping", hop, "eV", 3)
show("Lattice, relative, photon/gap 1.0001", lattice_edge)
show("Same with doubled velocity", lattice_fast)
show("Lattice, relative, photon/gap 2", lattice_double)
show("Lattice, relative, gapless at 0.25 eV", lattice_gapless)
show("Reactive conductivity 1 meV above gap, relative",
     reactive(near / gap), "", 3)
show("Full sheet absorbance 1 meV above gap", 100 * full_near, "%")
show("Full gapless sheet absorbance", 100 * full_flat, "%")
show("Ratio of these two", full_near / full_flat, "", 3)
show("log10(detuning/gap) where reactance matters fully, leading-log estimate", log_window, "", 1)
show("Occupation factor at gap, neutral, 300 K", thermal)
show("Assumed as-grown Fermi level above midgap", fermi_doped, "eV", 2)
print(f"Occupation factor at gap, doped: {blocked:.1e}")
show("Doped absorption onset", 2 * fermi_doped, "eV", 2)
show("Relative absorbance at that energy, unblocked",
     relative_formula(2 * fermi_doped, gap), "", 3)
show("Linewidth (half width)", 1000 * linewidth, "meV", 1)
show("Broadened relative absorbance at gap", smeared[0], "", 3)
show("Broadened peak, relative", smeared[peak], "", 3)
show("Peak position above gap", 1000 * (scan[peak] - gap), "meV", 1)
show("Assumed substrate index", index_sub, "", 1)
show("On substrate, 1 meV above gap", 100 * sub_near, "%", 3)
show("On substrate, gapless", 100 * sub_flat, "%", 3)
show("Reduced mass / electron mass", reduced_mass)
show("Screening length, suspended", length_vac, "nm", 2)
show("Unscreened 2D hydrogen binding", hydrogen, "eV", 3)
show("Screened exciton binding, suspended", 1000 * bind_vac, "meV", 0)
show("Suspended binding / gap", bind_vac / gap, "", 2)
show("Mean infrared dielectric constant on substrate", kappa_sub, "", 2)
show("Exciton binding on substrate, without lattice screening", 1000 * bind_sub, "meV", 0)
print("verified")
```

Running it gives:

```
Gap: 0.25 eV
Velocity: 1.0e+06 m/s
hbar*v: 0.6582 eV nm
Temperature: 300 K
Threshold wavelength: 4959 nm
Gapless absorbance: 2.2925 %
Threshold absorbance, first order: 4.5851 %
Absorbance at photon/gap = 1.2: 3.8846 %
Absorbance at photon/gap = 1.5: 3.3114 %
Absorbance at photon/gap = 2.0: 2.8657 %
Absorbance at photon/gap = 4.0: 2.4358 %
Pulse test, relative, photon/gap 1.15: 1.7551
Formula, relative, photon/gap 1.15: 1.7561
Pulse test, relative, photon/gap 0.85: 0.000032
Pulse test, relative, gapless: 0.9998
Joint density by counting, gap 1 (hbar=v=1): 0.05172
Joint density by counting, gap 0 (hbar=v=1): 0.05172
Lattice hopping: 3.090 eV
Lattice, relative, photon/gap 1.0001: 1.9998
Same with doubled velocity: 1.9998
Lattice, relative, photon/gap 2: 1.2522
Lattice, relative, gapless at 0.25 eV: 1.0007
Reactive conductivity 1 meV above gap, relative: -3.308
Full sheet absorbance 1 meV above gap: 4.3592 %
Full gapless sheet absorbance: 2.2409 %
Ratio of these two: 1.945
log10(detuning/gap) where reactance matters fully, leading-log estimate: -59.2
Occupation factor at gap, neutral, 300 K: 0.9842
Assumed as-grown Fermi level above midgap: 0.40 eV
Occupation factor at gap, doped: 2.4e-05
Doped absorption onset: 0.80 eV
Relative absorbance at that energy, unblocked: 1.098
Linewidth (half width): 5.0 meV
Broadened relative absorbance at gap: 0.956
Broadened peak, relative: 1.695
Peak position above gap: 23.5 meV
Assumed substrate index: 2.5
On substrate, 1 meV above gap: 1.452 %
On substrate, gapless: 0.739 %
Reduced mass / electron mass: 0.0110
Screening length, suspended: 7.68 nm
Unscreened 2D hydrogen binding: 0.598 eV
Screened exciton binding, suspended: 128 meV
Suspended binding / gap: 0.51
Mean infrared dielectric constant on substrate: 3.62
Exciton binding on substrate, without lattice screening: 29 meV
verified
```
